# From Caldeira-Leggett to Kramers: lost positivity and the least position diffusion: a program that tests the result

```python
"""Caldeira-Leggett oscillator: Wigner transform, loss of positivity, repair.

Result under test (hbar = 1, T = thermal energy kT):
  d rho/dt = -i[H,rho] - i g [x,{p,rho}] - 2 m g T [x,[x,rho]] - Dxx [p,[p,rho]]
becomes the Kramers equation (plus Dxx d2W/dx2) for the Wigner function W.
With Dxx = 0 a pure Gaussian of position variance below 1/(4 m T) loses
positivity; the least Dxx that gives Lindblad form is g/(8 m T).
Symbols: m mass, w oscillator frequency, g friction (mean momentum decays at
2g), sxx, sxp, spp second moments, det = sxx*spp - sxp**2 (1/4 for a pure Gaussian).
Example units: eV, angstrom, hbar = 1, so mass is in 1/(eV angstrom^2).
"""
import numpy as np
import sympy as sy
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.sparse import csr_matrix

# ---------- operators acting on a kernel rho(x, y) = <x|rho|y> ----------
x, y = sy.symbols("x y", real=True)
m, w, g, T, D = sy.symbols("m w g T D", positive=True)


def left_x(f):
    return x * f


def right_x(f):
    return y * f


def left_p(f):
    return -sy.I * sy.diff(f, x)


def right_p(f):
    return sy.I * sy.diff(f, y)


def com_x(f):
    return left_x(f) - right_x(f)


def com_p(f):
    return left_p(f) - right_p(f)


def master_kernel(f, dxx):
    ham = ((left_p(left_p(f)) - right_p(right_p(f))) / (2 * m)
           + m * w**2 * (left_x(left_x(f)) - right_x(right_x(f))) / 2)
    return (-sy.I * ham - sy.I * g * com_x(left_p(f) + right_p(f))
            - 2 * m * g * T * com_x(com_x(f)) - dxx * com_p(com_p(f)))


# Test: Wigner transform of the master equation, by quadrature, against the
# Kramers operator on W, by finite differences, for a non-Gaussian state.
vals = {m: 1.3, w: 0.8, g: 0.3, T: 0.7, D: 0.2}


def amplitude(q, sign):
    i = sign * sy.I
    return ((1 + sy.Rational(1, 2) * q + sy.Rational(3, 10) * i * q**2)
            * sy.exp(-sy.Rational(2, 5) * q**2 + sy.Rational(3, 5) * i * q))


kernel = amplitude(x, 1) * amplitude(y, -1)
kernel_fn = sy.lambdify((x, y), kernel, "numpy")
rate_fn = sy.lambdify((x, y), master_kernel(kernel, D).subs(vals), "numpy")
sep = np.linspace(-16, 16, 801)


def wigner(fn, q, k):
    vals_on_line = np.exp(-1j * k * sep) * fn(q + sep / 2, q - sep / 2)
    return (vals_on_line.sum() * (sep[1] - sep[0])).real / (2 * np.pi)


wigner_error, wigner_scale = 0.0, 0.0
h = 1e-3
for q, k in [(0.3, 0.5), (-0.8, 1.1), (1.2, -0.4), (0.1, 1.6)]:
    def W(a, b):
        return wigner(kernel_fn, a, b)
    w0 = W(q, k)
    dq = (W(q + h, k) - W(q - h, k)) / (2 * h)
    dk = (W(q, k + h) - W(q, k - h)) / (2 * h)
    dqq = (W(q + h, k) - 2 * w0 + W(q - h, k)) / h**2
    dkk = (W(q, k + h) - 2 * w0 + W(q, k - h)) / h**2
    M_, w_, g_, T_, D_ = (vals[s] for s in (m, w, g, T, D))
    kramers = (-k / M_ * dq + M_ * w_**2 * q * dk + 2 * g_ * (w0 + k * dk)
               + 2 * M_ * g_ * T_ * dkk + D_ * dqq)
    direct = wigner(rate_fn, q, k)
    wigner_error = max(wigner_error, abs(kramers - direct))
    wigner_scale = max(wigner_scale, abs(direct))
assert wigner_scale > 1e-2
assert wigner_error < 2e-5  # finite differences of second order, step 1e-3

# Test: the Boltzmann distribution is stationary under the Kramers operator.
k = sy.symbols("k", real=True)
boltz = sy.exp(-(k**2 / (2 * m) + m * w**2 * x**2 / 2) / T)
flow = (-k / m * sy.diff(boltz, x) + m * w**2 * x * sy.diff(boltz, k)
        + 2 * g * sy.diff(k * boltz, k) + 2 * m * g * T * sy.diff(boltz, k, 2))
assert sy.simplify(flow / boltz) == 0

# Test: at Dxx = g/(8 m T) the generator is a one-operator Lindblad form,
# as an identity on an arbitrary kernel.
rho = sy.Function("rho")(x, y)
al, be = 2 * sy.sqrt(m * T), 1 / (2 * sy.sqrt(m * T))


def left_L(f, s):
    return al * left_x(f) + s * sy.I * be * left_p(f)


def right_L(f, s):
    return al * right_x(f) + s * sy.I * be * right_p(f)


extra = (left_x(left_p(rho)) + left_p(left_x(rho))
         - right_p(right_x(rho)) - right_x(right_p(rho))) * g / 2
bare = master_kernel(rho, 0).subs(g, 0)
lindblad = (bare - sy.I * extra + g * (
    right_L(left_L(rho, 1), -1) - left_L(left_L(rho, 1), -1) / 2
    - right_L(right_L(rho, -1), 1) / 2))
gap = sy.expand((master_kernel(rho, g / (8 * m * T)) - lindblad).doit())
assert sy.simplify(gap) == 0


# ---------- density matrix in the number basis of a squeezed state ----------
def basis_xp(s, n, chirp=0.0):
    """x and p in the basis whose ground state has position variance s."""
    a = np.diag(np.sqrt(np.arange(1.0, n)), 1)
    xm = np.sqrt(s) * (a + a.T) + 0j
    pm = -0.5j / np.sqrt(s) * (a - a.T) + chirp * xm
    return xm, pm


def generator(xm, pm, par):
    """Master equation for Hermitian r; r@x is taken as the adjoint of x@r."""
    M, om, fr, th, dxx = par
    ham = pm @ pm / (2 * M) + 0.5 * M * om**2 * (xm @ xm)

    def act(r):
        xr, pr, hr = xm @ r, pm @ r, ham @ r
        inner = (-1j * fr * (pr + pr.conj().T)
                 - 2 * M * fr * th * (xr - xr.conj().T))
        xi = xm @ inner
        pi_ = pm @ (pr - pr.conj().T)
        return (-1j * (hr - hr.conj().T) + xi + xi.conj().T
                - dxx * (pi_ + pi_.conj().T))
    return act


def evolve(s, t, par, n=80, steps=600):
    """Fourth-order Runge-Kutta from the pure squeezed state."""
    xm, pm = (csr_matrix(o) for o in basis_xp(s, n))
    act = generator(xm, pm, par)
    r = np.zeros((n, n), complex)
    r[0, 0] = 1
    dt = t / steps
    for _ in range(steps):
        k1 = act(r)
        k2 = act(r + dt / 2 * k1)
        k3 = act(r + dt / 2 * k2)
        k4 = act(r + dt * k3)
        r = r + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    xr, pr = xm @ r, pm @ r
    mom = np.array([np.trace(xm @ xr).real, np.trace(xm @ pr).real,
                    np.trace(pm @ pr).real])
    return np.linalg.eigvalsh(r), mom


def leak_rate(s, chirp, par):
    """Initial rate of the population of the first excited squeezed state."""
    act = generator(*basis_xp(s, 6, chirp), par)
    r = np.zeros((6, 6), complex)
    r[0, 0] = 1
    return act(r)[1, 1].real


# ---------- closed equations for the second moments ----------
def moment_matrix(par):
    M, om, fr, th, dxx = par
    return np.array([[0, 2 / M, 0, 2 * dxx],
                     [-M * om**2, -2 * fr, 1 / M, 0],
                     [0, -2 * M * om**2, -4 * fr, 4 * M * fr * th],
                     [0, 0, 0, 0]])


def moments(s, t, par):
    return (expm(t * moment_matrix(par)) @ [s, 0, 1 / (4 * s), 1])[:3]


def det(s, t, par):
    a, b, c = moments(s, t, par)
    return a * c - b * b


def violation(s, par):
    """Time and depth of the lowest det, and time of return to 1/4."""
    th = par[3]
    t = minimize_scalar(lambda u: det(s, u, par), bounds=(0, 0.6 / th),
                        method="bounded", options={"xatol": 1e-7 / th}).x
    back = brentq(lambda u: det(s, u, par) - 0.25, t, 2.5 * t)
    return t, det(s, t, par) - 0.25, back


# Test: leading-order laws for depth and duration, weak friction, slow trap.
M0, T0 = 1.7, 0.6
weak = (M0, 1e-3 * T0, 1e-4 * T0, T0, 0.0)
fractions = np.linspace(0.1, 0.9, 17)
found = np.array([violation(f / (4 * M0 * T0), weak) for f in fractions])
t_law = np.sqrt(fractions * (1 - fractions)) / (2 * T0)
depth_law = -weak[2] / (3 * T0) * np.sqrt(fractions) * (1 - fractions)**1.5
assert np.allclose(found[:, 0], t_law, rtol=3e-3)
assert np.allclose(found[:, 1], depth_law, rtol=3e-3)
assert np.allclose(found[:, 2], np.sqrt(3) * t_law, rtol=3e-3)
assert abs(fractions[np.argmin(found[:, 1])] - 0.25) < 1e-9
assert abs(fractions[np.argmax(found[:, 2])] - 0.50) < 1e-9


# Test: least Dxx from a search over all squeezed and chirped pure states.
def worst_rate(dxx, M, fr, th):
    def cost(v):
        return leak_rate(np.exp(v[0]) / (M * th), v[1] * M * th,
                         (M, 0.3 * th, fr, th, dxx)) / fr
    return minimize(cost, [0.0, 0.3], method="Nelder-Mead",
                    options={"xatol": 1e-6, "fatol": 1e-11}).fun


def search_dmin(M, fr, th):
    unit = fr / (M * th)
    return unit * brentq(lambda d: worst_rate(d * unit, M, fr, th),
                         0.005, 5.0, xtol=1e-8)


assert abs(search_dmin(1.7, 0.25, 0.6) / (0.25 / (8 * 1.7 * 0.6)) - 1) < 1e-4

# ---------- worked example ----------
eV = const.e
hbar_fs = const.hbar / eV * 1e15                     # eV fs
mass = const.m_e * eV / const.hbar**2 * 1e-20        # 1/(eV angstrom^2)
omega, gamma, temp = 0.010, 0.002, 0.050             # eV
bohr = const.physical_constants["Bohr radius"][0] * 1e10
hartree = const.physical_constants["Hartree energy in eV"][0]
s_crit = 1 / (4 * mass * temp)
s_init = s_crit / 4
d_min = gamma / (8 * mass * temp)
d_found = search_dmin(mass, gamma, temp)
assert abs(d_found / d_min - 1) < 1e-4
cl = (mass, omega, gamma, temp, 0.0)
fixed = (mass, omega, gamma, temp, d_min)

# Initial rates from the operator equation against the moment result.
rate_cl, rate_fixed = leak_rate(s_init, 0, cl), leak_rate(s_init, 0, fixed)
assert abs(rate_cl / (gamma * (s_init / s_crit - 1)) - 1) < 1e-9
assert abs(leak_rate(s_crit, 0, cl)) < 1e-9 * gamma
s_worst = 1 / (8 * mass * temp)
assert abs(leak_rate(s_worst, 0, fixed)) < 1e-9 * gamma

# Full evolution of the density matrix, with and without the repair.
t_low, depth, t_back = violation(s_init, cl)
eig_cl, mom_cl = evolve(s_init, t_low, cl)
eig_fixed, mom_fixed = evolve(s_init, t_low, fixed)
assert np.allclose(mom_cl, moments(s_init, t_low, cl), rtol=1e-5)
assert np.allclose(mom_fixed, moments(s_init, t_low, fixed), rtol=1e-5)
nu = np.sqrt(0.25 + depth)
eig_formula = (nu - 0.5) / (nu + 0.5)**2
assert eig_cl[0] < -1e-3 and abs(eig_cl[0] - eig_formula) < 1e-6
nu_fixed = np.sqrt(det(s_init, t_low, fixed))
second = (nu_fixed - 0.5) / (nu_fixed + 0.5)**2
assert abs(eig_fixed[-2] - second) < 1e-6
# Truncation and time stepping leave errors far below 1e-6.
assert eig_fixed[0] > -1e-6
eig_wide, _ = evolve(4 * s_crit, t_low, cl)
assert eig_wide[0] > -1e-6
half = (mass, omega, gamma, temp, d_min / 2)
eig_half, _ = evolve(s_worst, 0.05 / temp, half)
assert eig_half[0] < -1e-4
depth_est = -gamma / (3 * temp) * 0.5 * 0.75**1.5
assert abs(depth / depth_est - 1) < 0.05  # corrections of order gamma/temp

# Stationary moments of the repaired equation, from the linear system.
A = moment_matrix(fixed)
sxx, sxp, spp = np.linalg.solve(A[:3, :3], -A[:3, 3])
u, v = omega / temp, gamma / temp
assert abs(spp / (mass * temp * (1 + u**2 / 16)) - 1) < 1e-10
assert abs(sxx * mass * omega**2 / (temp * (1 + u**2 / 16 + v**2 / 4)) - 1) < 1e-10
assert abs(sxp / (-mass * d_min) - 1) < 1e-9
levels = np.arange(2000)
boltzmann = np.exp(-levels * u)
canonical = omega * np.sum((levels + 0.5) * boltzmann) / boltzmann.sum()
assert abs((canonical / temp - 1) / (u**2 / 12) - 1) < 1e-2

# Free particle: long-time spreading is the Einstein value plus Dxx.
free = (mass, 0.0, gamma, temp, d_min)
late = np.append(moments(s_init, 20 / gamma, free), 1)
d_free = 0.5 * (moment_matrix(free) @ late)[0]
d_einstein = temp / (2 * mass * gamma)
assert abs((d_free - d_einstein) / d_min - 1) < 1e-4

print(f"Wigner test: largest mismatch {wigner_error:.1e}, largest rate {wigner_scale:.3f} (dimensionless)")
print(f"hbar*omega = {omega:.3f} eV")
print(f"hbar*gamma = {gamma:.3f} eV")
print(f"thermal energy kT = {temp:.3f} eV")
print(f"hbar^2/m for the electron mass = {1 / mass:.4f} eV angstrom^2")
print(f"hbar*omega/kT = {u:.3f}, hbar*gamma/kT = {v:.3f}")
print(f"critical variance = {s_crit:.3f} angstrom^2")
print(f"critical width = {np.sqrt(s_crit):.3f} angstrom = {np.sqrt(s_crit) / bohr:.3f} bohr")
print(f"initial variance = {s_init:.3f} angstrom^2")
print(f"initial width = {np.sqrt(s_init):.3f} angstrom")
print(f"initial kinetic energy = {1 / (8 * mass * s_init):.4f} eV")
print(f"initial leak rate, Dxx = 0: {rate_cl / hbar_fs:.6f} 1/fs")
print(f"initial leak rate, Dxx = Dmin: {rate_fixed / hbar_fs:.6f} 1/fs")
print(f"time of lowest det = {t_low * hbar_fs:.3f} fs")
print(f"leading-order estimate of that time = {np.sqrt(3) / 8 / temp * hbar_fs:.3f} fs")
print(f"time of return to det = 1/4: {t_back * hbar_fs:.3f} fs")
print(f"leading-order estimate of return = {3 / 8 / temp * hbar_fs:.3f} fs")
print(f"bath memory time hbar/(2 pi kT) = {hbar_fs / (2 * np.pi * temp):.3f} fs")
print(f"lowest det - 1/4 = {depth:.6f} hbar^2 (leading order {depth_est:.6f})")
print(f"lowest eigenvalue, Dxx = 0, density matrix: {eig_cl[0]:.6f}")
print(f"same eigenvalue from the Gaussian formula: {eig_formula:.6f}")
print(f"largest eigenvalue, Dxx = 0: {eig_cl[-1]:.6f}")
print(f"two largest eigenvalues, Dxx = Dmin: {eig_fixed[-1]:.6f}, {eig_fixed[-2]:.6f}")
print(f"lowest eigenvalue, Dxx = Dmin: {eig_fixed[0]:.1e} (numerical zero)")
print(f"lowest eigenvalue, Dxx = Dmin/2, variance {s_worst:.3f} angstrom^2, "
      f"t = {0.05 / temp * hbar_fs:.3f} fs: {eig_half[0]:.6f}")
print("time (fs) | variance (angstrom^2), Dxx=0 | sqrt(det)/hbar, Dxx=0 | same, Dxx=Dmin")
for t_fs in (0.0, 1.0, 2.0, 3.0, 5.0, 8.0):
    t = t_fs / hbar_fs
    print(f"  {t_fs:.1f} | {moments(s_init, t, cl)[0]:.3f} | "
          f"{np.sqrt(det(s_init, t, cl)):.5f} | {np.sqrt(det(s_init, t, fixed)):.5f}")
print(f"Dmin, formula = {d_min / hbar_fs:.5f} angstrom^2/fs = "
      f"{d_min / bohr**2 / hartree:.5f} atomic units")
print(f"Dmin, search over squeezed states = {d_found / hbar_fs:.5f} angstrom^2/fs")
print(f"Einstein diffusion of the free particle = {d_einstein / hbar_fs:.2f} angstrom^2/fs")
print(f"Dmin / Einstein value = {d_min / d_einstein:.2e}")
print(f"stationary <p^2>/m, Dxx = Dmin: {spp / mass:.6f} eV")
print(f"stationary m omega^2 <x^2>, Dxx = Dmin: {mass * omega**2 * sxx:.6f} eV")
print(f"stationary <xp+px>/2, Dxx = Dmin: {sxp:.6f} hbar")
print(f"canonical <p^2>/m, limit of vanishing coupling: {canonical:.6f} eV")
print("done: every assertion held")
```

Running it gives:

```
Wigner test: largest mismatch 1.3e-06, largest rate 1.040 (dimensionless)
hbar*omega = 0.010 eV
hbar*gamma = 0.002 eV
thermal energy kT = 0.050 eV
hbar^2/m for the electron mass = 7.6200 eV angstrom^2
hbar*omega/kT = 0.200, hbar*gamma/kT = 0.040
critical variance = 38.100 angstrom^2
critical width = 6.173 angstrom = 11.664 bohr
initial variance = 9.525 angstrom^2
initial width = 3.086 angstrom
initial kinetic energy = 0.1000 eV
initial leak rate, Dxx = 0: -0.002279 1/fs
initial leak rate, Dxx = Dmin: 0.000760 1/fs
time of lowest det = 2.840 fs
leading-order estimate of that time = 2.850 fs
time of return to det = 1/4: 4.950 fs
leading-order estimate of return = 4.937 fs
bath memory time hbar/(2 pi kT) = 2.095 fs
lowest det - 1/4 = -0.004263 hbar^2 (leading order -0.004330)
lowest eigenvalue, Dxx = 0, density matrix: -0.004318
same eigenvalue from the Gaussian formula: -0.004318
largest eigenvalue, Dxx = 0: 1.004300
two largest eigenvalues, Dxx = Dmin: 0.995893, 0.004090
lowest eigenvalue, Dxx = Dmin: -4.3e-16 (numerical zero)
lowest eigenvalue, Dxx = Dmin/2, variance 19.050 angstrom^2, t = 0.658 fs: -0.000485
time (fs) | variance (angstrom^2), Dxx=0 | sqrt(det)/hbar, Dxx=0 | same, Dxx=Dmin
  0.0 | 9.525 | 0.50000 | 0.50000
  1.0 | 13.022 | 0.49782 | 0.50084
  2.0 | 23.441 | 0.49622 | 0.50220
  3.0 | 40.666 | 0.49574 | 0.50460
  5.0 | 95.057 | 0.50022 | 0.51450
  8.0 | 224.575 | 0.52707 | 0.54801
Dmin, formula = 0.05788 angstrom^2/fs = 0.00500 atomic units
Dmin, search over squeezed states = 0.05788 angstrom^2/fs
Einstein diffusion of the free particle = 144.71 angstrom^2/fs
Dmin / Einstein value = 4.00e-04
stationary <p^2>/m, Dxx = Dmin: 0.050125 eV
stationary m omega^2 <x^2>, Dxx = Dmin: 0.050145 eV
stationary <xp+px>/2, Dxx = Dmin: -0.005000 hbar
canonical <p^2>/m, limit of vanishing coupling: 0.050167 eV
done: every assertion held
```
